# When does one attractive lattice site bind a particle?

**Question**

I have one particle hopping between nearest neighbours on an infinite lattice, with one attractive site at the origin:

\[
H=-t\sum_{\langle n,m\rangle}\big(|n\rangle\langle m|+|m\rangle\langle n|\big)-U|0\rangle\langle 0| ,\qquad t,U>0 .
\]

On a chain I find a bound state for every \(U\) I try. On a simple cubic lattice I diagonalized an open box of \(19^3\) sites with \(U=2t\), and the lowest level came out at \(-5.93t\), above the band bottom \(-6t\). Is my box too small, or is there a real threshold? And what happens on the square lattice?

In \(k\) space I get a condition containing the zone average of \(1/(\varepsilon_k-E)\). I am stuck at the band edge, where the integrand blows up in every dimension.

**Answer**

The integrand does blow up in every dimension, but its integral need not. Whether it does decides the matter.

**The bound-state condition**

Take \(d=1,2,3\) with unit lattice spacing, and let \(\langle\cdots\rangle\) be the average over the Brillouin zone. The band is \(\varepsilon_k=-2t\sum_i\cos k_i\), with bottom \(-2dt\). With \(\psi_k=\sum_n e^{-ik\cdot n}\psi_n\), the Schrödinger equation becomes

\[
(\varepsilon_k-E)\,\psi_k=U\psi_0 ,\qquad \psi_0=\langle\psi_k\rangle ,
\]

where \(\psi_0\) is the amplitude on site 0. If \(\psi_0=0\), then \(\psi_k\) vanishes except where \(\varepsilon_k=E\), a set of zero measure, so there is no normalizable state. Otherwise divide by \(\varepsilon_k-E\), average, and cancel \(\psi_0\):

\[
\frac1U=F(E),\qquad F(E)=\Big\langle\frac{1}{\varepsilon_k-E}\Big\rangle .
\]

\(F\) is minus the on-site Green function of the clean lattice. The possible energies are:

- Inside the band, the surface \(\varepsilon_k=E\) has points with nonzero gradient. There \(|\psi_k|^2\) grows as the inverse square of the distance to the surface, and the norm diverges.
- At or above the band top, \(\varepsilon_k-E\le0\), so \(F\) cannot equal the positive number \(1/U\).
- At the band bottom, \(\psi_k\propto1/k^2\) for small \(k\). The norm contains \(\int k^{d-1}dk/k^4\), which diverges for \(d\le3\).
- Below the band, \(F'(E)=\langle(\varepsilon_k-E)^{-2}\rangle>0\). So \(F\) rises steadily from 0 at \(E\to-\infty\) to its edge value \(F(-2dt)\).

Hence there is one bound state if \(1/U<F(-2dt)\), and none otherwise. If the edge value is infinite, any attraction binds.

**Is the edge value finite?**

Write \(E=-2dt-\delta\), where \(\delta>0\) is the binding energy. Then \(\varepsilon_k-E=\delta+2t\sum_i(1-\cos k_i)\). Using \(1/a=\int_0^\infty e^{-a\tau}d\tau\), the average factorizes over directions. Since \(\langle e^{z\cos k}\rangle=I_0(z)\),

\[
F=\int_0^\infty d\tau\,e^{-\delta\tau}\big[e^{-2t\tau}I_0(2t\tau)\big]^d .
\]

At large \(\tau\) small \(k\) dominates, and the bracket tends to

\[
\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,e^{-t\tau k^2}=(4\pi t\tau)^{-1/2}.
\]

At \(\delta=0\) the integrand therefore falls as \(\tau^{-d/2}\). Its integral diverges for \(d=1\) and \(d=2\), and converges for \(d=3\).

The density of states says the same. States within \(x\) of the bottom fill a ball \(tk^2<x\), so their number goes as \(x^{d/2}\) and their density as \(x^{d/2-1}\). The edge value contains \(\int dx\,x^{d/2-1}/x\), which is finite at small \(x\) for \(d=3\) but not for \(d=1,2\). The cubic lattice has too few low-energy states for a weak site to build a localized state from.

**Chain**

For \(A>|B|\), the substitution \(u=\tan(k/2)\) gives

\[
\int_{-\pi}^{\pi}\frac{dk}{2\pi}\frac{1}{A-B\cos k}
=\frac1\pi\int_{-\infty}^{\infty}\frac{du}{(A-B)+(A+B)u^2}
=\frac{1}{\sqrt{A^2-B^2}} .
\]

With \(A=|E|\) and \(B=2t\), the condition is \(U=\sqrt{E^2-4t^2}\), so

\[
E=-\sqrt{4t^2+U^2}.
\]

Normalization, \(1=\langle|\psi_k|^2\rangle=U^2|\psi_0|^2F'(E)\), gives in any dimension

\[
|\psi_0|^2=\frac{1}{U^2F'(E)} .
\]

On the chain \(F'=|E|/(E^2-4t^2)^{3/2}=|E|/U^3\), hence \(|\psi_0|^2=U/|E|\). For \(U=2t\), \(E=-\sqrt8\,t=-2.828t\) and the weight on the attractive site is \(2/2.828=0.707\).

**Square lattice**

Set \(k_x=a+b\), \(k_y=a-b\), so that \(\cos k_x+\cos k_y=2\cos a\cos b\). Averaging over independent uniform angles \(a,b\) equals the zone average: \(e^{i(mk_x+nk_y)}\) averages to zero unless \(m+n=m-n=0\), that is \(m=n=0\). Doing the \(b\) integral with the formula above,

\[
F=\int_0^{2\pi}\frac{da}{2\pi}\frac{1}{\sqrt{E^2-16t^2\cos^2a}}
=\frac{2}{\pi|E|}K(q),\qquad q=\frac{4t}{|E|},
\]

where \(K(q)=\int_0^{\pi/2}d\theta\,(1-q^2\sin^2\theta)^{-1/2}\).

For weak binding \(q\to1\). Let \(q'^2=1-q^2\) and \(\varphi=\pi/2-\theta\); the root becomes \(\sqrt{\sin^2\varphi+q'^2\cos^2\varphi}\). Split the integral at \(\varphi_0\) with \(q'\ll\varphi_0\ll1\):

\[
K\approx\int_0^{\varphi_0}\!\frac{d\varphi}{\sqrt{\varphi^2+q'^2}}+\int_{\varphi_0}^{\pi/2}\!\frac{d\varphi}{\sin\varphi}
\approx\ln\frac{2\varphi_0}{q'}+\ln\frac{2}{\varphi_0}=\ln\frac{4}{q'} .
\]

Since \(q'^2=1-16t^2/(4t+\delta)^2\approx\delta/(2t)\), this is \(K\approx\tfrac12\ln(32t/\delta)\). With \(|E|\approx4t\) in the prefactor,

\[
\frac1U\approx\frac{1}{4\pi t}\ln\frac{32t}{\delta}
\quad\Longrightarrow\quad
\delta\approx32t\,e^{-4\pi t/U}\qquad(U\ll4\pi t).
\]

At \(U=2t\) this gives \(32e^{-2\pi}t=0.0598t\), about 4% above the root of the full condition, \(0.0575t\). At \(U=t\) the root is \(1.12\times10^{-4}t\), and at \(U=0.5t\) it is \(3.9\times10^{-10}t\). The state is still there, but a modest box will not show it.

**Simple cubic lattice**

Taking the factor \(6t\) out of the denominator,

\[
F(-6t)=\Big\langle\frac{1}{6t-2t\sum_i\cos k_i}\Big\rangle=\frac{W}{6t},\qquad
W=\Big\langle\frac{3}{3-\cos k_x-\cos k_y-\cos k_z}\Big\rangle .
\]

\(W\) is Watson's simple-cubic integral, here written with numerator 3; with numerator 1 the same average is \(W/3=0.5055\). To evaluate it, put \(s=t\tau\), so that \(tF(-6t)=\int_0^\infty ds\,[e^{-2s}I_0(2s)]^3\). Quadrature up to \(s=25\) gives 0.243729.

For the tail, expand \(1-\cos k\approx k^2/2-k^4/24\) in \(e^{-z}I_0(z)=\langle e^{-z(1-\cos k)}\rangle\). The Gaussian weight \(e^{-zk^2/2}\) has mean \(k^4\) equal to \(3/z^2\), so

\[
e^{-z}I_0(z)\approx\frac{1}{\sqrt{2\pi z}}\Big(1+\frac{z}{24}\frac{3}{z^2}\Big)=\frac{1}{\sqrt{2\pi z}}\Big(1+\frac{1}{8z}\Big).
\]

With \(z=2s\), the cube is \((4\pi s)^{-3/2}[1+3/(16s)]\) to this order. Integrating from \(s=25\),

\[
(4\pi)^{-3/2}\Big[\frac{2}{\sqrt{25}}+\frac{1}{8\cdot25^{3/2}}\Big]=(4\pi)^{-3/2}\times0.401=0.009002 .
\]

The sum is \(tF(-6t)=0.252731\), so \(W=6\times0.252731=1.5164\) and

\[
U_c=\frac{1}{F(-6t)}=\frac{6t}{W}=3.957\,t .
\]

A bound state exists for \(U>U_c\). At \(U=U_c\) the condition is met at the band edge, but that solution is not normalizable, as shown above. Your \(U=2t\) is about half the threshold.

**Just above threshold**

Let \(x=\varepsilon_k+6t\approx tk^2\). The drop of \(F\) from its edge value comes, to leading order in \(\delta\), from \(k\sim\sqrt{\delta/t}\), so the integral may be extended to infinity:

\[
F(-6t)-F(-6t-\delta)=\Big\langle\frac{\delta}{x(x+\delta)}\Big\rangle
\approx\frac{\delta}{2\pi^2t}\int_0^\infty\frac{dk}{tk^2+\delta}
=\frac{\sqrt\delta}{4\pi t^{3/2}} .
\]

Setting \(F(-6t-\delta)=1/U\) and solving for \(\delta\),

\[
\delta\approx16\pi^2t^3\Big(\frac1{U_c}-\frac1U\Big)^2 .
\]

Also \(F'(E)=-dF/d\delta\approx1/(8\pi t^{3/2}\sqrt\delta)\), so \(|\psi_0|^2\approx8\pi t^{3/2}\sqrt\delta/U^2\). The weight on the attractive site goes to zero at threshold.

For \(U=4t\), the bracket is \((0.252731-0.25)/t=0.002731/t\), and the estimate is \(157.9\times0.002731^2\,t=0.00118t\). Compared with the roots of the full condition:

| \(U/t\) | \(\delta/t\) | estimate\(/t\) | site weight |
|---|---|---|---|
| 4.0 | 0.00117 | 0.00118 | 0.053 |
| 4.5 | 0.136 | 0.147 | 0.431 |
| 5.0 | 0.401 | 0.439 | 0.609 |
| 6.0 | 1.104 | 1.170 | 0.773 |

Relative to the root, the estimate is too high by about 1%, 8%, 10% and 6%. The smaller error at \(6t\) does not mean that the formula has become valid again. For large \(U\), \(F\approx1/|E|\) gives \(|E|\approx U\), so \(\delta\) grows without limit, while the estimate stays below \(16\pi^2t^3/U_c^2\). It must eventually cross from too high to too low.

**What your box can tell you**

Extend a box state by zero outside the box. It is then a trial state for the infinite lattice with the same energy. If that energy is below \(-2dt\), the infinite lattice has spectrum below the band. That spectrum can only be a bound state: below the band the clean resolvent is bounded, and adding the one-site potential makes it singular only where \(1=UF(E)\). So for \(U=2t\) no larger open cubic box will bring your level below \(-6t\).

The converse fails: a level above the band bottom in a finite box does not rule out binding. Let \(H_{\rm box}\) be the box Hamiltonian without the attraction. At the crossing, \((H_{\rm box}+2dt)\psi=U\psi_0|0\rangle\), hence

\[
\frac{1}{U_{\rm box}}=\big[(H_{\rm box}+2dt)^{-1}\big]_{00} .
\]

\(U_{\rm box}\) is an upper bound on the infinite-lattice threshold. Let the box have an odd number \(L\) of sites per edge, the attractive site at its centre, and \(R=L+1\). Let \(\phi\) solve \((H_{\rm box}+2dt)\phi=|0\rangle\), so that \(\phi_0=1/U_{\rm box}\); \(\phi\) vanishes on the first sites outside the box, at distance \(R/2\) from the centre along each axis. On the chain the solution is a tent, \(\phi_n=A(R/2-|n|)\). The equation at \(n=0\) requires \(2tA=1\), so \(\phi_0=R/(4t)\) and \(U_{\rm box}=4t/R\). The computed values are:

| \(R\) | chain | square | cubic |
|---|---|---|---|
| 12 | 0.333\(t\) | 1.805\(t\) | 4.148\(t\) |
| 24 | 0.167\(t\) | 1.504\(t\) | 4.050\(t\) |
| 48 | 0.083\(t\) | 1.290\(t\) | 4.003\(t\) |

Far from the source, \(\phi\) obeys Laplace's equation with total outward flux 1. In two dimensions the isotropic solution has \(-2\pi rt\,\phi'=1\), that is \(\phi=-\ln r/(2\pi t)\). To this is added a harmonic function that cancels it on the walls. On the walls \(\ln r=\ln R+\ln(r/R)\), and the second term depends only on the shape of the box, so the added function at the centre is \(\ln R/(2\pi t)\) plus a constant independent of \(R\). Hence \(1/U_{\rm box}\) grows as \(\ln R/(2\pi t)\). Doubling \(R\) should add \(\ln2/(2\pi t)=0.1103/t\); from \(R=24\) to 48 the computed growth is \(0.1104/t\). The square-lattice threshold thus falls to zero, but so slowly that \(U=t\) still looks unbound at \(R=48\).

In three dimensions \(\phi\) is the infinite-lattice solution, which equals \(1/U_c\) at the origin and \(1/(4\pi tr)\) far from it, plus a harmonic function that cancels it on the walls. The wall values are \(-1/(4\pi tR)\) times \(R/r\), a factor fixed by the shape of the box, so the added function at the centre is negative and proportional to \(1/R\) for large \(R\). Hence \(1/U_{\rm box}\) falls short of \(1/U_c\) by a term in \(1/R\). Eliminating that term between \(R=24\) and 48,

\[
\frac{1}{U_c}\approx\frac{2}{4.0027t}-\frac{1}{4.0498t}
\quad\Longrightarrow\quad U_c\approx3.957t ,
\]

which agrees with Watson's integral without using \(k\) space. The numerical check also compares bound-state energies and site weights with direct diagonalization in all three dimensions.

**Scope**

The value \(3.957t\) belongs to one particle, nearest-neighbour hopping and a one-site potential; other hopping changes \(F\) and with it the threshold. A repulsive site needs no new calculation. Reversing the sign of \(\psi_n\) on one sublattice reverses the hopping term and leaves the site term alone, so the repulsive Hamiltonian becomes minus the attractive one. Its bound state lies above the band at the mirrored energy, with the same threshold in \(U\).

## Computed values

```
All energies in units of t; F in units of 1/t
Cubic lattice: tau integral from 0 to 25/t = 0.243729
Cubic lattice: analytic tail beyond 25/t = 0.009002
Cubic lattice: F at the band bottom = 0.252731
Watson integral W (no unit) = 1.516386
Critical attraction U_c = 3.95678 t
Bound states, energy E, binding delta, site weight:
  d=1 U=2.0 t: E=-2.828427 t, delta=0.828427 t, weight=0.70711
  d=2 U=2.0 t: E=-4.057533 t, delta=0.057533 t, weight=0.17539
  d=3 U=5.0 t: E=-6.400791 t, delta=0.400791 t, weight=0.60859
Same states by diagonalizing an open box:
  d=1 L=201: E=-2.828427 t, weight=0.70711
  d=2 L=81: E=-4.057533 t, weight=0.17539
  d=3 L=19: E=-6.400789 t, weight=0.60860
Cubic box L=19, U=2.0 t: lowest level = -5.93002 t (above -6 t)
Square lattice, binding and weak-attraction formula:
  U=2.0 t: delta=5.7533e-02 t, formula=5.9758e-02 t
  U=1.0 t: delta=1.1158e-04 t, formula=1.1159e-04 t
  U=0.5 t: delta=3.8917e-10 t, formula=3.8917e-10 t
Cubic lattice, binding, near-threshold formula, site weight:
  U=4.0 t: delta=0.001166 t, formula=0.001178 t, weight=0.05310
  U=4.5 t: delta=0.136112 t, formula=0.146984 t, weight=0.43148
  U=5.0 t: delta=0.400791 t, formula=0.439088 t, weight=0.60859
  U=6.0 t: delta=1.103918 t, formula=1.169678 t, weight=0.77301
Attraction at which the open-box level reaches the band bottom:
  R=12: d=1 0.33333 t, d=2 1.80472 t, d=3 4.14813 t
  R=24: d=1 0.16667 t, d=2 1.50428 t, d=3 4.04976 t
  R=48: d=1 0.08333 t, d=2 1.29003 t, d=3 4.00268 t
Cubic threshold extrapolated from R=24 and 48 = 3.95667 t
Square box: growth of 1/U_box from R=24 to 48 = 0.11040 /t
Logarithmic law for that growth, ln2/(2 pi) = 0.11032 /t
```
